# Quiet total power, noisy modes: partition noise in multimode diode lasers: a numerical check

```python
"""Mode-partition noise of a multimode diode laser.

Result under test: for M equal modes fed by one carrier reservoir, the relative
intensity noise (RIN, one-sided, 1/Hz) behind a filter of transmissions T_i is
    RIN_filter = RIN_total + v * A / (Gamma^2 + omega^2),
    v = variance(T) / mean(T)^2,   A = 4 e (s+1) / (M s^2),
    Gamma = e/s + g h (s+1),       e = g (N - h s).
s: photons per mode, N: carriers, g: gain rate per carrier, h: excess
self-saturation (carriers per photon), N0: transparency carriers,
kappa: photon loss rate, tau: carrier lifetime, J: pump rate.
Photon numbers are intracavity unless 'detected' is stated. Counting noise added
by random photon loss in the filter is left out. Noise values come from
linearised equations, except in the nonlinear simulation.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_continuous_lyapunov
from scipy.optimize import brentq

MODES = 4
GAIN = 5.0e3             # 1/s per carrier
TRANSPARENCY = 1.0e8     # carriers
KAPPA = 1 / 2.0e-12      # 1/s
MIRROR_FRACTION = 0.5    # share of photon loss that leaves through the facets
TAU = 2.0e-9             # s
SELF_SAT = 2.0           # carriers per photon
CURRENT = 32e-3          # A
WAVELENGTH = 1310e-9     # m
LENGTH = 300e-6          # m
GROUP_INDEX = 3.7
GAIN_WIDTH = 40e-9       # m, relative gain drop is (detuning/width)^2
F_LOW = 10e6             # Hz


def laser(modes=MODES, scale=1.0, h=SELF_SAT, common=0.0, offset=None):
    """Scale multiplies all particle numbers and leaves the rates unchanged."""
    offset = np.zeros(modes) if offset is None else np.asarray(offset)
    return SimpleNamespace(m=modes, g=GAIN / scale, n0=TRANSPARENCY * scale,
                           J=CURRENT / const.e * scale, h=h, common=common,
                           offset=offset)


def steady(p):
    """Steady photon numbers and carrier number, stacked in one vector."""
    def photons(n_eff):
        n = n_eff - p.offset
        b = p.g * p.n0 + KAPPA + p.g * p.h - p.g * n
        return 2 * p.g * n / (b + np.sqrt(b * b + 4 * p.g**2 * p.h * n))

    def balance(n_eff):
        total = photons(n_eff).sum()
        return p.J - (n_eff + p.common * total) / TAU - KAPPA * total

    n_eff = brentq(balance, p.n0, 1.5 * (p.n0 + KAPPA / p.g), xtol=1e-6)
    s = photons(n_eff)
    return np.append(s, n_eff + p.common * s.sum())


def event_rates(p, x):
    s, n = x[:-1], x[-1]
    n_mode = n - p.offset - p.common * s.sum() - p.h * s
    return np.concatenate([p.g * n_mode * (s + 1), p.g * p.n0 * s,
                           MIRROR_FRACTION * KAPPA * s,
                           (1 - MIRROR_FRACTION) * KAPPA * s,
                           [p.J, n / TAU]])


def event_changes(m):
    """Columns: emission, absorption, mirror loss, inner loss, pump, decay."""
    eye = np.eye(m)
    change = np.zeros((m + 1, 4 * m + 2))
    change[:m, :4 * m] = np.hstack([eye, -eye, -eye, -eye])
    change[m, :m] = -1
    change[m, m:2 * m] = 1
    change[m, -2:] = [1, -1]
    return change


def linearise(p):
    """Jacobian by central differences of the event drift."""
    x, change = steady(p), event_changes(p.m)
    step = 50.0
    jac = np.empty((p.m + 1, p.m + 1))
    for k in range(p.m + 1):
        d = np.zeros(p.m + 1)
        d[k] = step
        jac[:, k] = change @ (event_rates(p, x + d)
                              - event_rates(p, x - d)) / (2 * step)
    return x, jac, change, event_rates(p, x)


def covariance_spectrum(p, f, detected=False):
    """Photon numbers and their one-sided cross-spectral matrix from events."""
    x, jac, change, rates = linearise(p)
    response = np.linalg.solve(2j * np.pi * f * np.eye(p.m + 1) - jac,
                               change.astype(complex))[:p.m]
    if detected:   # counted photons, expressed as equivalent photon number
        response[:, 2 * p.m:3 * p.m] += np.eye(p.m) / (MIRROR_FRACTION * KAPPA)
    return x[:p.m], 2 * ((response * rates) @ response.conj().T).real


def filtered_rin(p, f, trans, detected=False):
    s, c = covariance_spectrum(p, f, detected)
    return trans @ c @ trans / (trans @ s)**2


def coefficients(p):
    x = steady(p)
    s, n = x[0], x[-1]
    e = p.g * (n - p.h * s)
    gamma = e / s + p.g * p.h * (s + 1)
    b = p.g * p.m * (s + 1)
    return s, n, e, gamma, b, 1 / TAU + b


def closed_rin(p, f):
    """Derived forms: total RIN, and partition RIN for v = 1."""
    s, n, e, gamma, b, gamma_n = coefficients(p)
    w = 2 * np.pi * f
    emission = e * (s + 1)
    swap = p.m * (emission + p.g * p.n0 * s)
    den = (gamma + 1j * w) * (gamma_n + 1j * w) + b * (KAPPA - gamma)
    num = ((gamma_n**2 + w**2) * 2 * p.m * emission - 2 * gamma_n * b * swap
           + b**2 * (p.J + n / TAU + swap))
    total = 2 * num / np.abs(den)**2 / (p.m * s)**2
    return total, 4 * emission / (p.m * s**2) / (gamma**2 + w**2)


def contrast(trans):
    return np.var(trans) / np.mean(trans)**2


def db(value):
    return 10 * np.log10(value)


def simulate(scales, copies=240, seed=7):
    """Nonlinear stochastic run; Gaussian counts, as each step has many events.
    The half-step state carries half of the step's noise, so that the photon
    number that drives the loss has the same slow average as the recorded one.
    Returns ratios measured/linear theory for (mode, total) at each scale."""
    rng = np.random.default_rng(seed)
    dt, per_block, blocks, burn, windows = 2.5e-12, 10, 800, 320, 3
    lasers = [laser(scale=c) for c in scales]
    g = np.repeat([p.g for p in lasers], copies)
    ga = np.repeat([p.g * p.n0 for p in lasers], copies)
    pump = np.repeat([p.J for p in lasers], copies)
    start = np.repeat(np.array([steady(p) for p in lasers]).T, copies, axis=1)
    s, n = start[:MODES].copy(), start[MODES].copy()
    record = np.empty((windows * blocks, MODES, len(g)))
    for block in range(burn + windows * blocks):
        noise = rng.standard_normal((per_block, 2 * MODES + 1, len(g)))
        mean = np.zeros_like(s)
        for z in noise:
            # event noise of this step, with strengths at the start of the step
            emit = g * (n - SELF_SAT * s) * (s + 1)
            absorb = ga * s
            swap_noise = np.sqrt((emit + absorb) * dt) * z[:MODES]
            s_noise = swap_noise - np.sqrt(KAPPA * dt * s) * z[MODES:2 * MODES]
            n_noise = (np.sqrt((pump + n / TAU) * dt) * z[-1]
                       - swap_noise.sum(axis=0))
            # half step with drift and noise, then full step
            net = emit - absorb
            sm = s + 0.5 * (dt * (net - KAPPA * s) + s_noise)
            nm = n + 0.5 * (dt * (pump - n / TAU - net.sum(axis=0)) + n_noise)
            net = g * (nm - SELF_SAT * sm) * (sm + 1) - ga * sm
            s = s + dt * (net - KAPPA * sm) + s_noise
            n = n + dt * (pump - nm / TAU - net.sum(axis=0)) + n_noise
            mean += s
        if block >= burn:
            record[block - burn] = mean / per_block
    duration = blocks * per_block * dt
    phase = 2 * np.pi * (np.arange(blocks) + 0.5) / blocks
    bins = np.arange(2, 6)
    kernel = (1 - np.cos(phase)) * np.exp(-1j * bins[:, None] * phase)
    record = record.reshape(windows, blocks, MODES, len(g))
    amp = np.tensordot(kernel, record, axes=(1, 1)) * per_block * dt
    # expected periodogram: theory smeared by the spectral window of the taper
    u = np.arange(-240, 240, 0.125)
    ratios = []
    for i, p in enumerate(lasers):
        part = amp[..., i * copies:(i + 1) * copies]
        s0 = steady(p)[0]
        norm = 2 / (1.5 * duration)
        mode = norm * np.mean(np.abs(part)**2) / s0**2
        total = norm * np.mean(np.abs(part.sum(axis=2))**2) / (MODES * s0)**2
        t_rin, a_rin = closed_rin(p, np.abs(u) / duration)
        weight = np.zeros_like(u)
        for k in bins:
            q = k - u
            weight += (np.sinc(q) + 0.5 * np.sinc(q - 1)
                       + 0.5 * np.sinc(q + 1))**2 * 0.125 / 1.5 / len(bins)
        ratios.append((mode / np.sum(weight * (t_rin + (MODES - 1) * a_rin)),
                       total / np.sum(weight * t_rin)))
    return ratios


base = laser()
s, carriers, e, gamma, b, gamma_n = coefficients(base)
photons = MODES * s
one = np.eye(MODES)[0]
ones = np.ones(MODES)
slope = np.array([1.00, 0.98, 0.96, 0.94])

# steady state really balances every event
x0, jac, change, rates = linearise(base)
assert np.max(np.abs(change @ rates)) < 1e-8 * rates.max()

# closed filter law against spectra built from the event list
rng = np.random.default_rng(3)
for f in (1e6, 1e7, 1e8, 1e9, 3.5e9, 2e10):
    tot, unit = closed_rin(base, f)
    for trans in (ones, one, slope, rng.uniform(0, 1, MODES)):
        direct = filtered_rin(base, f, trans)
        assert abs(direct / (tot + contrast(trans) * unit) - 1) < 1e-4

# stationary partition variance against the Lyapunov equation
cov = solve_continuous_lyapunov(jac, -(change * rates) @ change.T)[:MODES, :MODES]
dev = one - ones / MODES
var_direct = dev @ cov @ dev / s**2
var_closed = (MODES - 1) * e * (s + 1) / (MODES * s**2 * gamma)
assert abs(var_direct / var_closed - 1) < 1e-4

# main comparison at low frequency
tot, unit = closed_rin(base, F_LOW)
mode_rin = tot + (MODES - 1) * unit
assert mode_rin > 1e4 * tot


def correlations(f):
    c = covariance_spectrum(base, f)[1]
    rest = ones - one
    pair = c[0, 1] / np.sqrt(c[0, 0] * c[1, 1])
    return pair, one @ c @ rest / np.sqrt(c[0, 0] * (rest @ c @ rest))


f_res = np.sqrt(b * (KAPPA - gamma) + gamma * gamma_n) / (2 * np.pi)
grid = np.linspace(0.5 * f_res, 1.5 * f_res, 4001)
peak_index = np.argmax(closed_rin(base, grid)[0])
assert abs(grid[peak_index] / f_res - 1) < 0.02
pair_low, rest_low = correlations(F_LOW)
pair_res, rest_res = correlations(f_res)
pair_high, rest_high = correlations(30 * f_res)
assert abs(pair_low + 1 / (MODES - 1)) < 1e-3 and rest_low < -0.999
assert pair_res > 0.5 and abs(pair_high) < 0.05


def excess(f):
    t, a = closed_rin(base, f)
    return np.log((MODES - 1) * a / t)


f_equal = brentq(excess, 1e8, f_res)

# cause: give each mode its own quarter of the carriers
own = laser(modes=1, scale=1 / MODES, h=SELF_SAT / MODES)
assert abs(steady(own)[0] / s - 1) < 1e-3
own_rin = filtered_rin(own, F_LOW, np.ones(1))
assert own_rin < 1e-3 * mode_rin

band = 100.0   # MHz
rms_total = np.sqrt(quad(lambda m: closed_rin(base, m * 1e6)[0] * 1e6, 0, band,
                         epsabs=0)[0])
rms_mode = np.sqrt(quad(lambda m: (closed_rin(base, m * 1e6)[0] + (MODES - 1)
                        * closed_rin(base, m * 1e6)[1]) * 1e6, 0, band,
                        epsabs=0)[0])

# neglected effects
spacing = WAVELENGTH**2 / (2 * GROUP_INDEX * LENGTH)
detuning = (np.arange(8) - 3.5) * spacing
curved = laser(modes=8, offset=KAPPA / GAIN * (detuning / GAIN_WIDTH)**2)
share = steady(curved)[:8]
share = share / share.sum()
curved_mode = filtered_rin(curved, F_LOW, np.eye(8)[3])
curved_total = filtered_rin(curved, F_LOW, np.ones(8))
squeezed = laser(common=0.01 * KAPPA / (GAIN * photons))
squeezed_peak = max(filtered_rin(squeezed, f, ones) for f in grid[::40])
squeezed_low = filtered_rin(squeezed, F_LOW, ones)
squeezed_mode = filtered_rin(squeezed, F_LOW, one)
detected_total = filtered_rin(base, F_LOW, ones, detected=True)
detected_mode = filtered_rin(base, F_LOW, one, detected=True)
assert curved_mode > 1e3 * curved_total
assert detected_mode > 1e3 * detected_total

# nonlinear simulation: 10x larger laser has small fluctuations, so linear
# theory should hold within sampling error (about 3 percent); the example
# itself has larger modal swings, but the run covers only 100-250 MHz and does
# not show the size of the nonlinear correction at lower frequencies
(mode_1, total_1), (mode_10, total_10) = simulate([1.0, 10.0])
assert abs(mode_10 - 1) < 0.12 and abs(total_10 - 1) < 0.12
assert 0.7 < mode_1 < 1.5 and 0.7 < total_1 < 1.5

energy = const.h * const.c / WAVELENGTH
threshold = const.e * (TRANSPARENCY + KAPPA / GAIN) / TAU
print(f"modes M: {MODES}")
print(f"gain rate per carrier g: {GAIN:.3g} 1/s")
print(f"transparency carriers N0: {TRANSPARENCY:.3g}")
print(f"photon lifetime: {1e12 / KAPPA:.2f} ps")
print(f"carrier lifetime: {TAU * 1e9:.2f} ns")
print(f"excess self-saturation h: {SELF_SAT:.2f} carriers/photon")
print(f"drive current: {CURRENT * 1e3:.1f} mA")
print(f"threshold current: {threshold * 1e3:.2f} mA")
print(f"wavelength: {WAVELENGTH * 1e9:.0f} nm")
print(f"facet share of loss: {MIRROR_FRACTION:.2f}")
print(f"output power, both facets: "
      f"{energy * MIRROR_FRACTION * KAPPA * photons * 1e3:.2f} mW")
print(f"carriers N: {carriers:.5e}")
print(f"photons per mode s: {s:.4e}")
print(f"emission rate per photon e: {e:.4e} 1/s")
print(f"spontaneous part of Gamma, e/s: {e / s:.3e} 1/s")
print(f"partition damping Gamma: {gamma:.4e} 1/s")
print(f"partition corner frequency: {gamma / (2e6 * np.pi):.1f} MHz")
print(f"carrier coupling b: {b:.4e} 1/s")
print(f"carrier damping gamma_N: {gamma_n:.4e} 1/s")
print(f"coefficient A: {4 * e * (s + 1) / (MODES * s**2):.4e} 1/s")
print(f"analysis frequency: {F_LOW / 1e6:.0f} MHz")
print(f"total RIN: {tot:.3e} 1/Hz = {db(tot):.1f} dB/Hz")
print(f"one-mode RIN: {mode_rin:.3e} 1/Hz = {db(mode_rin):.1f} dB/Hz")
print(f"one-mode minus total: {db(mode_rin / tot):.1f} dB")
print(f"total if modes independent: {db(mode_rin / MODES):.1f} dB/Hz")
print(f"one mode, own carriers: {db(own_rin):.1f} dB/Hz")
print("sloped filter T: " + " ".join(f"{t:.2f}" for t in slope))
print(f"sloped filter contrast v: {contrast(slope):.3e}")
print(f"sloped filter RIN: {db(tot + contrast(slope) * unit):.1f} dB/Hz")
print(f"rms T spread doubling noise: {100 * np.sqrt(tot / unit):.3f} %")
print(f"total rms, 0-{band:.0f} MHz: {100 * rms_total:.4f} %")
print(f"one-mode rms, 0-{band:.0f} MHz: {100 * rms_mode:.2f} %")
print(f"partition rms, all frequencies: {100 * np.sqrt(var_closed):.2f} %")
print(f"low-f correlation, two modes: {pair_low:.4f}")
print(f"low-f correlation, mode and rest: {rest_low:.7f}")
print(f"relaxation resonance: {f_res / 1e9:.3f} GHz")
print(f"total RIN at its peak: {db(closed_rin(base, grid)[0].max()):.1f} dB/Hz")
print(f"resonance correlation, two modes: {pair_res:.3f}")
print(f"resonance correlation, mode and rest: {rest_res:.3f}")
print(f"correlation at 30x resonance, two modes: {pair_high:.4f}")
print(f"partition = total noise, lower crossing: {f_equal / 1e9:.3f} GHz")
print(f"cavity length: {LENGTH * 1e6:.0f} um, group index: {GROUP_INDEX:.1f}")
print(f"mode spacing: {spacing * 1e9:.3f} nm")
print(f"gain curvature width: {GAIN_WIDTH * 1e9:.0f} nm")
print("8-mode power shares: " + " ".join(f"{100 * q:.1f}" for q in share) + " %")
print(f"8-mode model, strongest mode: {db(curved_mode):.1f} dB/Hz")
print(f"8-mode model, total: {db(curved_total):.1f} dB/Hz")
print(f"1% net-gain compression, total peak: {db(squeezed_peak):.1f} dB/Hz")
print(f"1% net-gain compression, total low f: {db(squeezed_low):.1f} dB/Hz")
print(f"1% net-gain compression, mode low f: {db(squeezed_mode):.1f} dB/Hz")
print(f"with photon counting, total: {db(detected_total):.1f} dB/Hz")
print(f"with photon counting, one mode: {db(detected_mode):.1f} dB/Hz")
print(f"simulation/theory, mode: {mode_1:.3f}")
print(f"simulation/theory, total: {total_1:.3f}")
print(f"simulation/theory, 10x laser, mode: {mode_10:.3f}")
print(f"simulation/theory, 10x laser, total: {total_10:.3f}")
print("tests ok")
```

Output:

```
modes M: 4
gain rate per carrier g: 5e+03 1/s
transparency carriers N0: 1e+08
photon lifetime: 2.00 ps
carrier lifetime: 2.00 ns
excess self-saturation h: 2.00 carriers/photon
drive current: 32.0 mA
threshold current: 16.02 mA
wavelength: 1310 nm
facet share of loss: 0.50
output power, both facets: 7.56 mW
carriers N: 2.00096e+08
photons per mode s: 4.9840e+04
emission rate per photon e: 9.9998e+11 1/s
spontaneous part of Gamma, e/s: 2.006e+07 1/s
partition damping Gamma: 5.1848e+08 1/s
partition corner frequency: 82.5 MHz
carrier coupling b: 9.9682e+08 1/s
carrier damping gamma_N: 1.4968e+09 1/s
coefficient A: 2.0064e+07 1/s
analysis frequency: 10 MHz
total RIN: 1.209e-16 1/Hz = -159.2 dB/Hz
one-mode RIN: 2.207e-10 1/Hz = -96.6 dB/Hz
one-mode minus total: 62.6 dB
total if modes independent: -102.6 dB/Hz
one mode, own carriers: -153.2 dB/Hz
sloped filter T: 1.00 0.98 0.96 0.94
sloped filter contrast v: 5.314e-04
sloped filter RIN: -134.1 dB/Hz
rms T spread doubling noise: 0.128 %
total rms, 0-100 MHz: 0.0115 %
one-mode rms, 0-100 MHz: 12.76 %
partition rms, all frequencies: 17.04 %
low-f correlation, two modes: -0.3333
low-f correlation, mode and rest: -0.9999956
relaxation resonance: 3.554 GHz
total RIN at its peak: -113.0 dB/Hz
resonance correlation, two modes: 0.968
resonance correlation, mode and rest: 0.979
correlation at 30x resonance, two modes: 0.0006
partition = total noise, lower crossing: 2.838 GHz
cavity length: 300 um, group index: 3.7
mode spacing: 0.773 nm
gain curvature width: 40 nm
8-mode power shares: 0.3 1.0 15.4 33.3 33.3 15.4 1.0 0.3 %
8-mode model, strongest mode: -99.5 dB/Hz
8-mode model, total: -159.1 dB/Hz
1% net-gain compression, total peak: -123.8 dB/Hz
1% net-gain compression, total low f: -159.2 dB/Hz
1% net-gain compression, mode low f: -96.5 dB/Hz
with photon counting, total: -160.0 dB/Hz
with photon counting, one mode: -96.6 dB/Hz
simulation/theory, mode: 1.017
simulation/theory, total: 1.014
simulation/theory, 10x laser, mode: 0.997
simulation/theory, 10x laser, total: 0.956
tests ok
```
